# Schottky barriers from a silicon core level: signs, depth and errors: a numerical check

```python
# Result under test: a metal/silicon contact has
#   hole barrier     = B - D        (Fermi level minus valence edge at contact)
#   electron barrier = gap - (B - D)
# B: Si 2p3/2 binding energy at the contact plane, from the metal Fermi level
# D: bulk separation between the valence edge and the Si 2p3/2 level
# Energies are in eV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import curve_fit
from scipy.special import voigt_profile, exp1

B, D, gap = 99.10, 98.74, 1.12
hole_barrier = B - D
electron_barrier = gap - hole_barrier

# Rough parameters, regime of Pd2Si on silicon
T = 300.0
doping_cm3 = 1e16
band_density_cm3 = 3e19      # effective density of states, both bands
eps_r = 11.7
escape = 3.0
kT = sc.k * T / sc.e
curvature = doping_cm3 * 1e6 * sc.e / (eps_r * sc.epsilon_0) * 1e-18  # V/nm^2
fermi_offset = kT * np.log(band_density_cm3 / doping_cm3)


# ---- Do core and band edges move together in a slowly varying potential? ----
def ring_levels(potential):
    """Ring of cells: core orbital, valence-like site, conduction-like site."""
    n = len(potential)
    h = np.zeros((3 * n, 3 * n))
    for j in range(n):
        c, a, b = 3 * j, 3 * j + 1, 3 * j + 2
        h[c, c] = -D - gap / 2 + potential[j]
        h[a, a] = -gap / 2 + potential[j]
        h[b, b] = gap / 2 + potential[j]
        h[c, a] = h[a, c] = 0.5
        h[a, b] = h[b, a] = 1.0
        nxt = (3 * (j + 1) + 1) % (3 * n)
        h[b, nxt] = h[nxt, b] = 1.0
    return np.linalg.eigvalsh(h)


bloch = []
for k in np.linspace(0, 2 * np.pi, 401):
    hop = 1 + np.exp(-1j * k)
    bloch.append(np.linalg.eigvalsh(np.array(
        [[-D - gap / 2, 0.5, 0], [0.5, -gap / 2, hop],
         [0, np.conj(hop), gap / 2]])))
bloch = np.array(bloch)
bulk_valence_sep = bloch[:, 1].max() - bloch[:, 0].max()
bulk_conduction_sep = bloch[:, 2].min() - bloch[:, 0].min()

cells = 240
site = np.arange(cells)


def plateau(half_width, edge):
    x = site - cells / 2
    return 0.25 * (np.tanh((x + half_width) / edge)
                   - np.tanh((x - half_width) / edge))


up = ring_levels(plateau(90, 5))
down = ring_levels(-plateau(90, 5))
narrow = ring_levels(plateau(2, 0.5))
valence_error = up[2 * cells - 1] - up[cells - 1] - bulk_valence_sep
conduction_error = down[2 * cells] - down[0] - bulk_conduction_sep
narrow_error = narrow[2 * cells - 1] - narrow[cells - 1] - bulk_valence_sep
assert abs(valence_error) < 2e-3 and abs(conduction_error) < 2e-3
assert abs(narrow_error) > 0.05


# ---- Band bending from the nonlinear Poisson equation ----
step = 0.2
depth = np.arange(0, 800 + step / 2, step)


def band_bending(surface_value):
    """Solve v'' = curvature*(1-exp(-v/kT)), v(0) given, v = 0 in the bulk."""
    v = np.zeros_like(depth)
    v[0] = surface_value
    for _ in range(200):
        inner = v[1:-1]
        boltz = np.exp(-inner / kT)
        residual = ((v[:-2] - 2 * inner + v[2:]) / step**2
                    - curvature * (1 - boltz))
        bands = np.full((3, len(inner)), 1 / step**2)
        bands[1] = -2 / step**2 - curvature / kT * boltz
        change = solve_banded((1, 1), bands, -residual)
        v[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            return v
    raise RuntimeError("Poisson iteration did not converge")


# ---- Depth-summed core line, fitted with a single Voigt profile ----
energy = np.arange(97.6, 100.8, 0.01)
gauss_width, lorentz_width = 0.20, 0.04


def fitted_peak(binding, length):
    use = depth < 20 * length
    weight = np.exp(-depth[use] / length)
    weight[0] *= 0.5
    weight /= weight.sum()
    lines = voigt_profile(energy[:, None] - binding[use][None, :],
                          gauss_width, lorentz_width)
    spectrum = lines @ weight

    def model(x, height, centre, width):
        return height * voigt_profile(x - centre, width, lorentz_width)
    best, _ = curve_fit(model, energy, spectrum, p0=[1, 99.0, 0.22])
    return best[1]


samples = {}
for kind, sign, barrier in (("n", 1, electron_barrier),
                            ("p", -1, gap - electron_barrier)):
    bending = barrier - fermi_offset
    v = band_bending(bending)
    field = (3 * v[0] - 4 * v[1] + v[2]) / (2 * step)
    field_formula = np.sqrt(2 * curvature * (bending - kT))
    assert abs(field / field_formula - 1) < 2e-3
    # valence edge from the metal Fermi level, built from the electron barrier
    valence_edge = electron_barrier - gap - sign * (bending - v)
    binding = D - valence_edge
    normal = fitted_peak(binding, escape)
    grazing = fitted_peak(binding, escape * np.cos(np.pi / 3))
    contact = 2 * grazing - normal
    # second-order depth term is below 0.2 meV here
    assert abs(normal - (B + sign * field_formula * escape)) < 5e-4
    assert abs(contact - D - hole_barrier) < 3e-4
    assert abs(gap - (contact - D) - electron_barrier) < 3e-4
    samples[kind] = dict(bending=bending, v=v, field=field, normal=normal,
                         grazing=grazing, contact=contact)

# ---- Spin-orbit reference: 2p centroid against 2p3/2 ----
splitting = 0.6              # rough Si 2p splitting
r = 1 / np.sqrt(2)
lx = r * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], complex)
ly = r * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
lz = np.diag([1, 0, -1]).astype(complex)
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
levels = np.linalg.eigvalsh(np.kron(lx, sx) + np.kron(ly, sy)
                            + np.kron(lz, sz))
levels *= splitting / (levels[-1] - levels[0])
centroid_shift = levels[-1] - levels.mean()   # extra binding energy
assert abs(centroid_shift - splitting / 3) < 1e-10

# ---- Error propagation ----
sig_B, sig_D, sig_gap = 0.03, 0.03, 0.005
rng = np.random.default_rng(1)
draw = rng.normal(size=(3, 200000))
trial_p = (B + sig_B * draw[0]) - (D + sig_D * draw[1])
trial_n = gap + sig_gap * draw[2] - trial_p
sig_p = np.hypot(sig_B, sig_D)
sig_n = np.hypot(sig_p, sig_gap)
assert abs(trial_p.std() / sig_p - 1) < 0.01
assert abs(trial_n.std() / sig_n - 1) < 0.01

# ---- Image force: transport barrier and core-hole screening ----
image = sc.e / (16 * np.pi * eps_r * sc.epsilon_0) * 1e9     # eV nm
n_type = samples["n"]
profile = n_type["v"][1:] - n_type["bending"] - image / depth[1:]
lowering = -profile.max()
lowering_formula = 2 * np.sqrt(n_type["field"] * image)
assert abs(lowering - lowering_formula) < 3e-4
first_atom = 0.3
screening = quad(lambda z: image / z * np.exp(-(z - first_atom) / escape)
                 / escape, first_atom, 40 * escape, limit=200)[0]
screening_formula = (image / escape * np.exp(first_atom / escape)
                     * exp1(first_atom / escape))
assert abs(screening - screening_formula) < 1e-6


# ---- Photovoltage from thermionic emission (free-electron mass) ----
richardson = 4 * np.pi * sc.e * sc.m_e * sc.k**2 / sc.h**3   # A/m^2/K^2


def saturation(temp):
    """Thermionic saturation current density in A/cm^2."""
    return (richardson * temp**2 * 1e-4
            * np.exp(-electron_barrier * sc.e / (sc.k * temp)))


reduced = electron_barrier / kT
flux = dblquad(lambda w, u: u * w / (np.exp(u * u + w * w)
               + np.exp(-reduced)), 0, 7, 0, 7)[0]
direct_current = (16 * np.pi * sc.e * sc.m_e * (sc.k * T)**2 / sc.h**3
                  * flux * np.exp(-reduced) * 1e-4)
assert abs(direct_current / saturation(T) - 1) < 1e-5


def photovoltage(current, temp):
    return sc.k * temp / sc.e * np.log1p(current / saturation(temp))


weak, strong, cold = 1e-8, 1e-5, 100.0        # A/cm^2, A/cm^2, K
cold_offset = (sc.k * cold / sc.e
               * np.log(band_density_cm3 * (cold / T)**1.5 / doping_cm3))
cold_bending = electron_barrier - cold_offset
assert photovoltage(weak, cold) < cold_bending

# ---- Tunnelling through the parabolic depletion barrier ----
light_mass = 0.19 * sc.m_e                    # lightest silicon electron mass
E00 = (sc.hbar / 2 * np.sqrt(doping_cm3 * 1e6
       / (light_mass * eps_r * sc.epsilon_0)))  # J/e, that is eV
width = np.sqrt(2 * n_type["bending"] / curvature)
action = quad(lambda z: 2 * np.sqrt(2 * light_mass * sc.e
              * n_type["bending"] * (1 - z / width)**2) / sc.hbar * 1e-9,
              0, width)[0]
assert abs(action * E00 / n_type["bending"] - 1) < 1e-6

minority = band_density_cm3 * np.exp(-hole_barrier / kT) / doping_cm3
assert minority < 0.02
gap_slope = -0.25e-3                          # rough, eV/K near 300 K

print(f"Interface core binding energy B: {B:.2f} eV")
print(f"Bulk core-to-valence separation D: {D:.2f} eV")
print(f"Silicon gap: {gap:.2f} eV")
print(f"Hole barrier: {hole_barrier:.2f} eV")
print(f"Electron barrier: {electron_barrier:.2f} eV")
print(f"Ring, broad plateau, valence error: {1e3*valence_error:.2f} meV")
print(f"Ring, broad plateau, conduction error: {1e3*conduction_error:.2f} meV")
print(f"Ring, narrow plateau, valence error: {1e3*narrow_error:.0f} meV")
print(f"Temperature: {T:.0f} K; kT: {1e3*kT:.2f} meV")
print(f"Doping: {doping_cm3:.1e} cm^-3")
print(f"Band density of states: {band_density_cm3:.1e} cm^-3")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Escape depth: {escape:.1f} nm")
print(f"Bulk Fermi level to majority band edge: {fermi_offset:.3f} eV")
print(f"Same distance over kT: {fermi_offset/kT:.2f}")
for kind, s in samples.items():
    print(f"{kind}-type band bending: {s['bending']:.3f} eV")
    print(f"{kind}-type interface field: {10*s['field']:.4f} MV/cm")
    print(f"{kind}-type peak, normal emission: {s['normal']:.4f} eV")
    print(f"{kind}-type peak, 60 degrees: {s['grazing']:.4f} eV")
    print(f"{kind}-type extrapolated B: {s['contact']:.4f} eV")
    print(f"{kind}-type uncorrected hole barrier: {s['normal']-D:.4f} eV")
print(f"Si 2p splitting (rough): {splitting:.2f} eV")
print(f"Centroid minus 2p3/2 binding: {centroid_shift:.3f} eV")
print(f"Assumed errors B, D, gap: {sig_B}, {sig_D}, {sig_gap} eV")
print(f"Hole barrier error: {sig_p:.4f} eV")
print(f"Electron barrier error: {sig_n:.4f} eV")
print(f"Current factor for that error: {np.exp(sig_n/kT):.2f}")
print(f"Image lowering, electrons: {1e3*lowering:.1f} meV")
print(f"First silicon depth assumed: {first_atom:.1f} nm")
print(f"Mean core-hole image shift: {1e3*screening:.1f} meV")
print(f"Saturation current, 300 K: {saturation(T):.2e} A/cm^2")
print(f"Photovoltage, 300 K, {weak:.0e} A/cm^2: "
      f"{1e3*photovoltage(weak, T):.2f} meV")
print(f"Photovoltage, 300 K, {strong:.0e} A/cm^2: "
      f"{1e3*photovoltage(strong, T):.1f} meV")
print(f"Photovoltage, 100 K, {weak:.0e} A/cm^2: "
      f"{photovoltage(weak, cold):.3f} eV")
print(f"n-type band bending, 100 K: {cold_bending:.3f} eV")
print(f"Tunnelling energy E00: {1e3*E00:.2f} meV")
print(f"Depletion width, n-type: {width:.0f} nm")
print(f"Interface holes over donors, n-type: {minority:.4f}")
print(f"Gap change for +50 K (rough): {1e3*50*gap_slope:.1f} meV")
print("all good")
```

Output:

```
Interface core binding energy B: 99.10 eV
Bulk core-to-valence separation D: 98.74 eV
Silicon gap: 1.12 eV
Hole barrier: 0.36 eV
Electron barrier: 0.76 eV
Ring, broad plateau, valence error: -0.31 meV
Ring, broad plateau, conduction error: 0.31 meV
Ring, narrow plateau, valence error: -202 meV
Temperature: 300 K; kT: 25.85 meV
Doping: 1.0e+16 cm^-3
Band density of states: 3.0e+19 cm^-3
Relative permittivity: 11.7
Escape depth: 3.0 nm
Bulk Fermi level to majority band edge: 0.207 eV
Same distance over kT: 8.01
n-type band bending: 0.553 eV
n-type interface field: 0.0404 MV/cm
n-type peak, normal emission: 99.1119 eV
n-type peak, 60 degrees: 99.1060 eV
n-type extrapolated B: 99.1001 eV
n-type uncorrected hole barrier: 0.3719 eV
p-type band bending: 0.153 eV
p-type interface field: 0.0198 MV/cm
p-type peak, normal emission: 99.0942 eV
p-type peak, 60 degrees: 99.0971 eV
p-type extrapolated B: 99.0999 eV
p-type uncorrected hole barrier: 0.3542 eV
Si 2p splitting (rough): 0.60 eV
Centroid minus 2p3/2 binding: 0.200 eV
Assumed errors B, D, gap: 0.03, 0.03, 0.005 eV
Hole barrier error: 0.0424 eV
Electron barrier error: 0.0427 eV
Current factor for that error: 5.22
Image lowering, electrons: 22.2 meV
First silicon depth assumed: 0.3 nm
Mean core-hole image shift: 20.7 meV
Saturation current, 300 K: 1.85e-06 A/cm^2
Photovoltage, 300 K, 1e-08 A/cm^2: 0.14 meV
Photovoltage, 300 K, 1e-05 A/cm^2: 48.0 meV
Photovoltage, 100 K, 1e-08 A/cm^2: 0.481 eV
n-type band bending, 100 K: 0.705 eV
Tunnelling energy E00: 1.25 meV
Depletion width, n-type: 267 nm
Interface holes over donors, n-type: 0.0027
Gap change for +50 K (rough): -12.5 meV
all good
```
